# Gibbons overlap model: dose slope and the inferred overlap number

## Question

I am working on an exercise about implantation-induced amorphization. In the Gibbons overlap model the amorphous fraction is

$$f(x)=1-e^{-x}\sum_{k=0}^{m}\frac{x^k}{k!},$$

where $x$ is the mean number of hits per site and $m$ is the number of overlaps needed. I have to show that at small $x$ the slope of $\ln f$ against $\ln x$ is

$$m+1-\frac{(m+1)x}{m+2},$$

and then find the error in $m$ if I read it from the slope at $x=0.5$.

When I expand the exponential and multiply by the sum, everything up to $x^m$ cancels. I can see that the leading term is $x^{m+1}$, but I lose track of the next one. I also don't see why a first-order formula should be trusted at $x=0.5$, which isn't very small. Would I still get the right integer $m$ from real data?

## Answer

Differentiate before you expand: the cancellation then happens in one line. The slope formula is a first-order result, but its error can be bounded, which settles the case $x=0.5$.

**What the model assumes**

Each ion damages a zone of area $A$, and ions land independently and uniformly. At dose $\phi$ the mean hit number is $x=A\phi$. A site becomes amorphous at its $(m+1)$th hit, so $m=0$ means direct amorphization. Damage does not heal between hits.

If $N$ ions fall on a large area $S$, each covers a given site with probability $A/S$. For large $N$ the number of hits is therefore Poisson distributed with mean $NA/S=x$, and $f$ is the probability of more than $m$ hits. If the zone area varies independently from ion to ion, each ion still covers the site with probability $\langle A\rangle/S$, so the law holds with the mean area.

Since $A$ is constant, $\ln x$ and $\ln\phi$ differ by a constant. The slope against dose is the slope against $x$:

$$s=\frac{d\ln f}{d\ln x}=\frac{x}{f}\frac{df}{dx}.$$

**The expansion**

By the product rule,

$$\frac{df}{dx}=e^{-x}\sum_{k=0}^{m}\frac{x^k}{k!}-e^{-x}\sum_{k=1}^{m}\frac{x^{k-1}}{(k-1)!}.$$

The second sum contains the powers $0$ to $m-1$ and cancels all but the last term of the first:

$$\frac{df}{dx}=\frac{x^m e^{-x}}{m!}.$$

Because $f(0)=0$, integrate from zero with $e^{-t}=1-t+t^2/2-\dots$:

$$f=\frac{1}{m!}\left[\frac{x^{m+1}}{m+1}-\frac{x^{m+2}}{m+2}+\frac{x^{m+3}}{2(m+3)}-\dots\right].$$

Take out $x^{m+1}/(m+1)$ and use $(m+1)\,m!=(m+1)!$:

$$f=\frac{x^{m+1}}{(m+1)!}\left[1-\frac{m+1}{m+2}x+\frac{m+1}{2(m+3)}x^2-\dots\right].$$

The logarithm, with $\ln(1-u)=-u+O(u^2)$, is

$$\ln f=(m+1)\ln x-\ln (m+1)!-\frac{m+1}{m+2}x+O(x^2).$$

Applying $x\,d/dx$ turns $\ln x$ into $1$, removes the constant and leaves $x$ as $x$. Hence

$$s=m+1-\frac{(m+1)x}{m+2}+O(x^2).$$

The slope falls below $m+1$ because $e^{-x}$ reduces the growth rate. To first order, sites leaving the $m$-hit stage supply a share $1/(m+1)$ of this drop. The rest comes from depletion of the lower stages that feed it.

**How good is first order?**

Write $f$ as the probability of $m+1$ or more hits:

$$f=e^{-x}\sum_{k=m+1}^{\infty}\frac{x^k}{k!}=\frac{x^{m+1}e^{-x}}{(m+1)!}M,$$

$$M=1+\frac{x}{m+2}+\frac{x^2}{(m+2)(m+3)}+\dots$$

Dividing $x\,df/dx=x^{m+1}e^{-x}/m!$ by this gives, without approximation,

$$s=\frac{m+1}{M}.$$

All terms of $M$ are positive, so $M>1+x/(m+2)$. Replacing each of the factors $m+3,m+4,\dots$ in the denominators by the smaller $m+2$ increases the sum and makes it geometric. For $0<x<m+2$,

$$1+\frac{x}{m+2}<M<\frac{1}{1-x/(m+2)}.$$

Reading the overlap number as $m_{\rm app}=s-1$ makes the error $e=m_{\rm app}-m=s-(m+1)$. Taking reciprocals of the bounds, multiplying by $m+1$ and subtracting $m+1$ gives

$$-\frac{(m+1)x}{m+2}<e<-\frac{(m+1)x}{m+2+x}.$$

The first-order formula therefore overstates the size of the error. The next term shows by how much. Expanding $1/M$ to second order, the coefficient of $x^2$ is

$$\frac{1}{(m+2)^2}-\frac{1}{(m+2)(m+3)}=\frac{1}{(m+2)^2(m+3)},$$

so the next term in $s$ is $+(m+1)x^2/[(m+2)^2(m+3)]$.

**The error at $x=0.5$**

For $m=1$,

$$s=\frac{x^2e^{-x}}{1-(1+x)e^{-x}}=\frac{0.25\,e^{-0.5}}{1-1.5\,e^{-0.5}}=1.681.$$

You would infer $m_{\rm app}=0.681$, an error of $-0.319$, or $-32\%$ of the true $m$. First order gives $-0.333$. The second-order term adds $2(0.25)/(9\cdot4)=0.014$, which accounts for most of the difference.

| $m$ | slope | error in $m$ | first order |
|---|---|---|---|
| 0 | 0.771 | -0.229 | -0.250 |
| 1 | 1.681 | -0.319 | -0.333 |
| 2 | 2.635 | -0.365 | -0.375 |
| 3 | 3.607 | -0.393 | -0.400 |

As $m\to\infty$ at fixed $x$, both bounds tend to $-x$, so the error tends to $-0.5$; at $m=30$ it is $-0.484$. For finite $m$ its size stays below $(m+1)x/(m+2)<x$. Within the ideal model, rounding $s-1$ to the nearest integer thus gives the correct $m$ for any $0<x\le0.5$. This condition is sufficient, not necessary: for $m=1$, rounding first fails above $x=0.81$.

**Using measured points**

Two doses give an average slope, not the slope at the upper dose. Averaging the first-order law over $\ln x$ gives

$$\bar s\simeq m+1-\frac{m+1}{m+2}\,\frac{x_2-x_1}{\ln(x_2/x_1)},$$

because $\int x\,d\ln x=x_2-x_1$. For $m=1$ and $x$ from $0.25$ to $0.5$, the last fraction is $0.25/\ln2=0.361$, and $\bar s\simeq1.760$. The full curve gives $1.767$.

If you know $x$, you can correct the local slope. Put $n=m+1$ in $s=n-nx/(n+1)$ and multiply by $n+1$:

$$n^2+(1-x-s)n-s=0.$$

The product of the roots is $-s$, so one root is positive. With $x=0.5$ and $s=1.681$ it is $n=2.015$, hence $m=1.015$ instead of $0.681$.

If $A$ is unknown, use the fraction as well. At $x=0.5$ and $m=1$, $f=0.0902$. Solving for the $x$ that gives this same $f$ with $m=0,1,2,3$ predicts slopes of $0.95$, $1.68$, $2.26$ and $2.74$. Within the ideal model, a measured slope near $1.68$ then selects $m=1$ without prior knowledge of $A$. The pair $(f,s)$ is not unique once the departures below are allowed: $m=2$ with a constant background of $0.026$ in the measured fraction gives the same $f$ and slope.

**A practical case**

Take $m=1$ and $A=0.5\ \mathrm{nm^2}=5\times10^{-15}\ \mathrm{cm^2}$. Then $x=0.5$ means

$$\phi=\frac{0.5}{5\times10^{-15}\ \mathrm{cm^2}}=1.0\times10^{14}\ \mathrm{cm^{-2}},$$

and $f=0.99$ needs $1.3\times10^{15}\ \mathrm{cm^{-2}}$. For aluminium implanted into SiC near room temperature, amorphization takes very roughly $10^{15}\ \mathrm{cm^{-2}}$. I chose $A$ to land in that regime, so the agreement is not evidence for $m=1$ in SiC. A real implant also breaks the assumption of one area at all depths. If $A$ varies uniformly by $\pm50\%$ through the probed layer, the slope at mean $x=0.5$ drops from $1.681$ to $1.642$. A wider spread costs more: a uniform $\pm100\%$ gives $1.55$, and a Gaussian depth profile probed over $\pm3\sigma$ with mean $x=0.5$ (peak $x=1.2$) gives $1.43$, where rounding fails. If instead the peak is at $x=0.5$, the slope is $1.74$.

Other departures can matter more. The following estimates change one thing at a time, with $m=1$ and $x=0.5$ unless stated.

*Direct amorphization.* Suppose a share $q$ of first hits amorphizes at once. The crystalline sites are those never hit, $e^{-x}$, and those hit once without amorphizing, $(1-q)xe^{-x}$. Therefore

$$f=1-e^{-x}[1+(1-q)x]=qx+\left(\tfrac12-q\right)x^2+\dots$$

At very small $x$ the linear term wins and the slope tends to $1$, not $2$. For $q=0.05$ the slope is $1.51$ at $x=0.5$ but $1.29$ at $x=0.05$. Going to a lower dose can thus make the inference worse. At $x=0.5$, rounding fails once $q$ exceeds about $0.054$.

*Background.* A constant $b$ added to the measured fraction leaves $df/dx$ unchanged but raises the denominator, so $s$ becomes $sf/(f+b)$. With $b=0.01$ this is $1.681(0.0902/0.1002)=1.513$. Rounding fails at $b\approx0.011$. This background and the $5\%$ direct share each leave a margin of only about $0.01$ above $1.5$, so either leaves little room for a second error of that sign.

*Noise.* Independent relative errors $r$ in two fractions, small enough to linearize the logarithm, give a slope uncertainty $\sqrt2\,r/\ln(\phi_2/\phi_1)$. For $r=5\%$ and a dose ratio of two, this is $0.10$.

*Healing between hits.* Let $\kappa$ be the healing rate of once-hit zones divided by the hit rate, and let $p_0,p_1$ be the unhit or healed and once-hit fractions. Then

$$p_1'=p_0-(1+\kappa)p_1,\qquad f'=p_1,$$

with primes denoting $d/dx$. To first order $p_0=1-x$ and $p_1=x$, so $p_1'=1-(2+\kappa)x$. Integrating twice,

$$f=\frac{x^2}{2}\left[1-\frac{(2+\kappa)x}{3}+\dots\right],\qquad s=2-\frac{(2+\kappa)x}{3}+\dots$$

This expansion needs $\kappa x\ll1$ as well as $x\ll1$. Solving the full rate equations at $x=0.5$ shows that rounding fails at $\kappa=1.88$. For a flux of $10^{12}\ \mathrm{cm^{-2}\,s^{-1}}$ a site is hit every $200$ s on average, so this corresponds to a zone lifetime of $200/1.88\approx106$ s. With a chosen healing barrier of $1.0$ eV and attempt rate of $10^{13}\ \mathrm{s^{-1}}$, the slope is $1.677$ at 300 K. It is $1.658$ at 315 K, the steady temperature if a 100 keV beam heats a wafer that cools only by radiation from both faces (emissivity $0.8$, surroundings at 300 K). These small shifts depend strongly on the chosen inputs. A barrier of $0.9$ eV gives $1.53$ at 300 K and $1.22$ at a constant 315 K. With emissivity $0.3$ the steady temperature is 336 K, where the $1.0$ eV barrier would give $1.48$. Steady temperatures apply only if the wafer has had time to reach them, and this dose takes just $100$ s. A 350 µm SiC wafer (density $3.21\ \mathrm{g\,cm^{-3}}$, heat capacity about $0.69\ \mathrm{J\,g^{-1}K^{-1}}$) starting at 300 K warms by at most about $0.21$ K/s. At $x=0.5$ it is near 316 K for emissivity $0.3$ and 311.5 K for $0.8$, with slopes $1.65$ and $1.665$ for the $1.0$ eV barrier.

So your integer $m$ is safe at $x=0.5$ in the ideal model. With real data, the limits above hold only for $m=1$, $x=0.5$ and one effect at a time. For $m=1$, background, direct share and healing together, each at a third of its limit, already give a slope of $1.49$. For larger $m$ the background and direct-share limits are much tighter, because $f$ and the margin are smaller. The healing limit tightens less, to roughly $\kappa=0.5$–$0.7$ for $m=2$ and $0.2$–$0.45$ for $m=3$, depending on how multiply hit zones are assumed to heal. At $x=0.5$ the background limit $f\,[s/(m+\tfrac12)-1]$ is $8\times10^{-4}$ for $m=2$ and $5\times10^{-5}$ for $m=3$, and the limits on the direct share of first hits are about $0.003$ and $2\times10^{-4}$. At $x=0.5$ a positive background, a direct share and healing all lower the slope, while noise acts in either direction and an over-subtracted background raises it. A reading of $m=1$ therefore rules out a larger $m$ only if these effects cannot pull that larger $m$'s slope below $2.5$. For both $m=2$ and $m=3$ at $x=0.5$, a background of $8\times10^{-4}$ or a direct share of $0.003$ is enough to do so. The numerical output below gives the values for the ideal model and the base $m=1$ cases.

## Table of computed values

```
Mean hit number x = 0.50
Disc test, m=0,1,2, equal areas:   0.3952 0.0898 0.0142
Disc test, m=0,1,2, unequal areas: 0.3921 0.0897 0.0144
m | f | slope | error in m | first-order error
0 | 0.39347 | 0.7707 | -0.2293 | -0.2500
1 | 0.09020 | 1.6810 | -0.3190 | -0.3333
2 | 0.01439 | 2.6348 | -0.3652 | -0.3750
3 | 0.00175 | 3.6070 | -0.3930 | -0.4000
Error for m = 30: -0.4841
Example: m = 1, damage area = 0.50 nm2
Dose at x = 0.5: 1.00e+14 cm^-2
Dose for f = 0.99: 1.33e+15 cm^-2
Relative error of inferred m: -31.9 %
Rounding fails above x = 0.807
Two-dose slope, x = 0.25 to 0.5: 1.7673
Logarithmic mean of x: 0.3607
First-order two-dose slope: 1.7596
Corrected m from known x: 1.0152
Same f with m = 0: x = 0.0945, slope = 0.9535
Same f with m = 1: x = 0.5000, slope = 1.6810
Same f with m = 2: x = 1.0525, slope = 2.2558
Same f with m = 3: x = 1.6799, slope = 2.7427
Ion flux: 1.0e+12 cm^-2 s^-1
Mean time between hits on a site: 200 s
Healing ratio at which rounding fails: 1.881
Corresponding zone lifetime: 106 s
Attempt rate: 1e+13 s^-1
Corresponding barrier at 300 K: 0.894 eV
Beam energy: 100 keV; emissivity: 0.8
Beam power: 0.0160 W/cm2
Radiation-only wafer temperature: 315.2 K
Chosen healing barrier: 1.00 eV
At 300.0 K: healing ratio 0.032, slope 1.6774
At 315.2 K: healing ratio 0.204, slope 1.6580
Direct share 0.05, x = 0.05: slope 1.2927
Direct share 0.05, x = 0.50: slope 1.5110
Direct share at which rounding fails: 0.0538
Depth variation +-50 %: moment ratio 1.1538
Depth variation +-50 %: slope 1.6419
Background 0.010: slope 1.5132
Background at which rounding fails: 0.0109
Noise 5 % per fraction: slope uncertainty 0.102
```
